# The Budd-Vannimenus theorem for jellium, and its form under an oxide: a numerical check

```python
"""Budd-Vannimenus theorem for a jellium surface, tested with Kohn-Sham slabs.

Result under test (Hartree atomic units):
    v(edge) - v(bulk) = n de/dn
v : electrostatic potential energy of an electron (background + Hartree)
n : background density;  e(n) : bulk energy per electron (LDA, PW92)
Extended form, for a surface with a gate charge and an oxide outside:
    v(edge) - v(bulk) = n de/dn + [D0^2 (1-1/kappa) + Dinf^2/kappa]/(8 pi n)
                        + step * n(edge)/n
D0 = 4 pi (electrons beyond the edge + electrons removed) per area,
Dinf = 4 pi (electrons removed per area), kappa = permittivity outside,
step = lowering of the electron potential outside.
The slabs give v directly; e(n) is differentiated numerically.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
GPA = HARTREE_J / BOHR**3 / 1e9


def fermi_wavevector(n):
    return (3 * pi**2 * n) ** (1 / 3)


def exchange_correlation(n):
    """Exchange energy, correlation energy (per electron) and xc potential."""
    n = np.maximum(n, 1e-30)
    rs = (3 / (4 * pi * n)) ** (1 / 3)
    ex = -0.75 * (3 * n / pi) ** (1 / 3)
    A, a1 = 0.031091, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    g = 2 * A * (b1 * rs**0.5 + b2 * rs + b3 * rs**1.5 + b4 * rs**2)
    dg = 2 * A * (0.5 * b1 / rs**0.5 + b2 + 1.5 * b3 * rs**0.5 + 2 * b4 * rs)
    log_term = np.log1p(1 / g)
    ec = -2 * A * (1 + a1 * rs) * log_term
    dec = -2 * A * a1 * log_term + 2 * A * (1 + a1 * rs) * dg / (g * g + g)
    return ex, ec, 4 * ex / 3 + ec - rs * dec / 3


def bulk_parts(n):
    """Kinetic, exchange and correlation energy per electron of the bulk."""
    ex, ec, _ = exchange_correlation(n)
    return np.array([0.3 * fermi_wavevector(n) ** 2, ex, ec])


def log_density_derivative(function, n, step=1e-4):
    return (function(n * (1 + step)) - function(n * (1 - step))) / (2 * step)


def edge_theorem(n):
    return log_density_derivative(bulk_parts, n).sum()


def solve_slab(m, h, nbar, removed=0.0, kappa=1.0, step=0.0):
    """Self-consistent symmetric slab; the grid covers x > 0, edge at x[m].

    removed = electrons taken away per face and area. Sinc basis, split
    into even and odd states; in-plane motion is free."""
    size = m + 1 + int(22 / h)
    index = np.arange(size)
    x = (index + 0.5) * h
    a = x[m]
    outside = np.maximum(x - a, 0)
    s = np.minimum(x, a) + outside / kappa      # length weighted by 1/kappa
    background = np.where(x <= a, 2 * pi * nbar * (x**2 + a**2),
                          4 * pi * nbar * a * s)
    distance = np.abs(s[:, None] - s) + s[:, None] + s
    slope = np.where(index < m, 1.0, 1 / kappa)
    slope[m] = (1 + 1 / kappa) / 2
    distance[index, index] += h * slope / 6     # quadrature of the kink
    distance[:, m] -= h / 12 * (1 - 1 / kappa) * (np.sign(a - x) + 1)
    coulomb = -2 * pi * h * distance
    band_step = np.where(index > m, -step, 0.0)
    band_step[m] = -step / 2

    def kinetic(d):
        safe = np.where(d == 0, 1, d)
        return np.where(d == 0, pi**2 / 6, (-1.0) ** d / safe**2) / h**2

    direct = kinetic(np.abs(index[:, None] - index))
    mirror = kinetic(index[:, None] + index + 1)
    electrons = 2 * (nbar * a - removed)

    def effective(n):
        return background + coulomb @ n + exchange_correlation(n)[2] + band_step

    start = 1 / (1 + np.exp(np.clip((x - electrons / (2 * nbar)) / 0.5, -60, 60)))
    n = start * electrons / (2 * h * start.sum())
    response = fermi_wavevector(nbar) / pi**2 * n / nbar
    chi = np.outer(response, response) / response.sum() - np.diag(response)
    screen = np.linalg.inv(np.eye(size) - coulomb @ chi)
    v = effective(n)
    old_v, old_r = [], []
    for _ in range(200):
        top = min(24, size - 1)
        e_even, u_even = eigh(direct + mirror + np.diag(v),
                              subset_by_index=[0, top])
        e_odd, u_odd = eigh(direct - mirror + np.diag(v),
                            subset_by_index=[0, top])
        levels = np.concatenate([e_even, e_odd])
        order = np.argsort(levels)
        levels = levels[order]
        states = np.hstack([u_even, u_odd])[:, order]
        trial = (pi * electrons + np.cumsum(levels)) / np.arange(1, len(levels) + 1)
        filled = trial[:-1] <= levels[1:]
        assert filled.any()
        mu = trial[np.argmax(filled)]
        weight = np.maximum(mu - levels, 0) / pi
        n = states**2 @ weight / (2 * h)
        residual = effective(n) - v
        if np.max(np.abs(residual)) < 1e-8:
            break
        r = screen @ residual
        old_v, old_r = (old_v + [v])[-8:], (old_r + [r])[-8:]
        change = 0.8 * r
        if len(old_r) > 1:
            dr, dv = np.diff(old_r, axis=0).T, np.diff(old_v, axis=0).T
            theta = np.linalg.lstsq(dr, r, rcond=None)[0]
            change = 0.8 * (r - dr @ theta) - dv @ theta
        v = v + change
    else:
        raise AssertionError("slab did not reach self-consistency")

    hartree = coulomb @ n
    electrostatic = background + hartree
    ex, ec, _ = exchange_correlation(n)
    energy = (np.sum(weight * levels + pi * weight**2 / 2)
              + 2 * h * np.sum(n * (ex + ec + background + hartree / 2
                                    + band_step - v))
              - pi * nbar**2 * (2 * a) ** 3 / 3)
    inner = slice(0, m + 1)
    spline = CubicSpline(np.concatenate([-x[inner][::-1], x[inner]]),
                         np.concatenate([electrostatic[inner][::-1],
                                         electrostatic[inner]]))
    period = pi / fermi_wavevector(nbar)
    middle = spline.integrate(-period, period) / (2 * period)
    average = spline.integrate(-a, a) / (2 * a)
    beyond = CubicSpline(x[m:], n[m:]).integrate(x[m], x[-1])
    return dict(energy=energy, thickness=2 * a, drop=electrostatic[m] - middle,
                drop_average=electrostatic[m] - average, beyond=float(beyond),
                edge_density=n[m], barrier=electrostatic[-1] - middle,
                work=electrostatic[-1] - mu)


def thick_slab(nbar, points=10, m=80, **options):
    """Mean over five thicknesses that span one quantum size period."""
    h = pi / fermi_wavevector(nbar) / points
    runs = [solve_slab(m + j * points // 10, h, nbar, **options)
            for j in range(5)]
    return {key: np.mean([run[key] for run in runs]) for key in runs[0]}


def extended_theorem(nbar, run, removed=0.0, kappa=1.0, step=0.0):
    d0 = 4 * pi * (run["beyond"] + removed)
    dinf = 4 * pi * removed
    return (edge_theorem(nbar)
            + (d0**2 * (1 - 1 / kappa) + dinf**2 / kappa) / (8 * pi * nbar)
            + step * run["edge_density"] / nbar)


# Inputs of the worked example (rough values for an aluminium-like gate)
density_nm3 = 180.0
field_mv_cm = 8.0            # SiO2-equivalent field
kappa_sio2, kappa_fast, kappa_static = 3.9, 4.0, 20.0
step_ev, breakdown_mv_cm, temperature, valence = 2.0, 5.0, 300.0, 3
nbar = density_nm3 * 1e27 * BOHR**3
rs = (3 / (4 * pi * nbar)) ** (1 / 3)
kf = fermi_wavevector(nbar)
parts = log_density_derivative(bulk_parts, nbar)
theorem = edge_theorem(nbar)

# Finite-thickness identity: energy derivative against edge potential
thin_m, thin_h, stretch = 30, pi / kf / 10, 0.002
thin = solve_slab(thin_m, thin_h, nbar)
longer = solve_slab(thin_m, thin_h * (1 + stretch), nbar / (1 + stretch))
shorter = solve_slab(thin_m, thin_h * (1 - stretch), nbar / (1 - stretch))
energy_slope = ((longer["energy"] - shorter["energy"])
                / (longer["thickness"] - shorter["thickness"]))
potential_slope = -nbar * thin["drop_average"]
assert abs(energy_slope / potential_slope - 1) < 5e-3

# The theorem itself; remaining finite-size error is of order 1e-4 hartree
neutral = thick_slab(nbar)
assert abs(neutral["drop"] - theorem) < 5e-4

# Low density, where the bulk pressure and hence the edge value are negative
rs_low = 5.0
n_low = 3 / (4 * pi * rs_low**3)
low = thick_slab(n_low, points=20, m=90)
theorem_low = edge_theorem(n_low)
assert theorem_low < 0 and low["drop"] < 0
assert abs(low["drop"] - theorem_low) < 5e-4

# Strong surface charge, to make the quadratic field term visible
test_charge = 0.006
charged = thick_slab(nbar, removed=test_charge)
charge_shift = charged["drop"] - neutral["drop"]
charge_formula = (4 * pi * test_charge) ** 2 / (8 * pi * nbar)
assert abs(charge_shift - charge_formula) < 4e-4

# Oxide polarization and oxide band step; the kink or jump of the potential
# at the edge leaves a grid error of order h^2, up to about 1e-3 hartree
oxide = thick_slab(nbar, kappa=kappa_fast)
oxide_formula = extended_theorem(nbar, oxide, kappa=kappa_fast)
assert abs(oxide["drop"] - oxide_formula) < 2e-3
step = step_ev / HARTREE_EV
stepped = thick_slab(nbar, step=step)
step_formula = extended_theorem(nbar, stepped, step=step)
assert abs(stepped["drop"] - step_formula) < 2e-3

# Gate charge of the example
displacement = kappa_sio2 * sc.epsilon_0 * field_mv_cm * 1e8
gate_charge = displacement * BOHR**2 / sc.e
vacuum_gate_shift = (4 * pi * gate_charge) ** 2 / (8 * pi * nbar)
biased = thick_slab(nbar, removed=gate_charge, kappa=kappa_fast)
biased_formula = extended_theorem(nbar, biased, removed=gate_charge,
                                  kappa=kappa_fast)
assert abs(biased["drop"] - biased_formula) < 2e-3
oxide_field = displacement / (kappa_static * sc.epsilon_0) / 1e8


def thermal_pressure_shift(kt, fermi_energy):
    """Change of (pressure/density) of free electrons at fixed density."""
    def integral(power, eta):
        z = np.linspace(eta - 40, eta + 40, 4001)
        weight = 0.25 / np.cosh((z - eta) / 2) ** 2
        return np.sum(z ** (power + 1) / (power + 1) * weight) * (z[1] - z[0])
    target = (fermi_energy / kt) ** 1.5 / 1.5
    guess = fermi_energy / kt
    eta = brentq(lambda q: integral(0.5, q) - target, guess - 1, guess + 1,
                 xtol=1e-12)
    return (kt * integral(1.5, eta) / integral(0.5, eta) / 1.5
            - 0.4 * fermi_energy)


def point_ion_energy(n):
    """Electrostatic energy per electron of a point ion in a neutral sphere."""
    radius = (3 * valence / (4 * pi * n)) ** (1 / 3)
    value = quad(lambda r: 4 * pi * r**2 * n
                 * (-valence / r + 4 * pi * r**2 * n / 3), 0, radius)[0]
    return value / valence


thermal = thermal_pressure_shift(
    sc.k * temperature / HARTREE_J, kf**2 / 2)
lattice = log_density_derivative(point_ion_energy, nbar)
one_percent = edge_theorem(1.01 * nbar) - theorem


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


ev = HARTREE_EV
show("input electron density", density_nm3, "nm^-3", 1)
show("density parameter r_s", rs, "bohr")
show("Fermi energy", kf**2 / 2 * ev, "eV", 3)
show("kinetic part of n de/dn", parts[0] * ev, "eV", 3)
show("exchange part of n de/dn", parts[1] * ev, "eV", 3)
show("correlation part of n de/dn", parts[2] * ev, "eV", 3)
show("theorem: v(edge)-v(bulk)", theorem * ev, "eV", 3)
show("same, atomic units", theorem, "hartree", 5)
show("slabs: v(edge)-v(bulk)", neutral["drop"] * ev, "eV", 3)
show("mean thickness of these slabs", neutral["thickness"] * BOHR * 1e9, "nm", 2)
show("full dipole barrier (slabs)", neutral["barrier"] * ev, "eV", 3)
show("jellium work function (slabs)", neutral["work"] * ev, "eV", 3)
show("edge density / bulk density", neutral["edge_density"] / nbar, "(ratio)", 3)
show("shift for 1% higher density", one_percent * ev * 1e3, "meV", 1)
show("thin slab thickness", thin["thickness"] * BOHR * 1e9, "nm", 3)
show("thin slab dE/dL from energies", energy_slope * GPA, "GPa", 2)
show("thin slab dE/dL from potential", potential_slope * GPA, "GPa", 2)
show("bulk limit of dE/dL", -nbar * theorem * GPA, "GPa", 2)
show("low-density test r_s", rs_low, "bohr", 1)
show("low density, theorem", theorem_low * ev, "eV", 3)
show("low density, slabs", low["drop"] * ev, "eV", 3)
show("test surface charge", test_charge * sc.e / BOHR**2 * 100, "uC/cm2", 2)
show("test charge shift, slabs", charge_shift * ev * 1e3, "meV", 1)
show("test charge shift, formula", charge_formula * ev * 1e3, "meV", 1)
show("input SiO2-equivalent field", field_mv_cm, "MV/cm", 1)
show("input SiO2 permittivity", kappa_sio2, "(relative)", 1)
show("gate charge", displacement * 100, "uC/cm2", 3)
show("gate charge shift, vacuum outside", vacuum_gate_shift * ev * 1e3, "meV", 2)
show("input static oxide permittivity", kappa_static, "(relative)", 1)
show("field in the high-k oxide", oxide_field, "MV/cm", 2)
show("input rough breakdown field", breakdown_mv_cm, "MV/cm", 1)
show("input electronic permittivity", kappa_fast, "(relative)", 1)
show("edge value with oxide, slabs", oxide["drop"] * ev, "eV", 3)
show("edge value with oxide, formula", oxide_formula * ev, "eV", 3)
show("gate charge shift with oxide, slabs",
     (biased["drop"] - oxide["drop"]) * ev * 1e3, "meV", 1)
show("gate charge shift with oxide, formula",
     (biased_formula - oxide_formula) * ev * 1e3, "meV", 1)
show("input oxide band step", step_ev, "eV", 1)
show("edge value with band step, slabs", stepped["drop"] * ev, "eV", 3)
show("edge value with band step, formula", step_formula * ev, "eV", 3)
show("electrons beyond edge, vacuum", neutral["beyond"] / BOHR**2 / 1e18, "nm^-2", 3)
show("electrons beyond edge, oxide", oxide["beyond"] / BOHR**2 / 1e18, "nm^-2", 3)
show("electrons beyond edge, band step", stepped["beyond"] / BOHR**2 / 1e18, "nm^-2", 3)
show("input temperature", temperature, "K", 0)
show("thermal shift of pressure/density", thermal * ev * 1e3, "meV", 4)
show("input valence", valence, "electrons per ion", 0)
show("point-ion lattice part of pressure/density", lattice * ev, "eV", 3)
print("checks complete")
```

Output:

```
input electron density: 180.0 nm^-3
density parameter r_s: 2.0762 bohr
Fermi energy: 11.625 eV
kinetic part of n de/dn: 4.650 eV
exchange part of n de/dn: -2.002 eV
correlation part of n de/dn: -0.182 eV
theorem: v(edge)-v(bulk): 2.467 eV
same, atomic units: 0.09065 hartree
slabs: v(edge)-v(bulk): 2.466 eV
mean thickness of these slabs: 2.97 nm
full dipole barrier (slabs): 6.005 eV
jellium work function (slabs): 3.766 eV
edge density / bulk density: 0.449 (ratio)
shift for 1% higher density: 24.2 meV
thin slab thickness: 1.097 nm
thin slab dE/dL from energies: -66.95 GPa
thin slab dE/dL from potential: -66.95 GPa
bulk limit of dE/dL: -71.14 GPa
low-density test r_s: 5.0 bohr
low density, theorem: -0.172 eV
low density, slabs: -0.173 eV
test surface charge: 34.33 uC/cm2
test charge shift, slabs: 230.8 meV
test charge shift, formula: 230.8 meV
input SiO2-equivalent field: 8.0 MV/cm
input SiO2 permittivity: 3.9 (relative)
gate charge: 2.763 uC/cm2
gate charge shift, vacuum outside: 1.49 meV
input static oxide permittivity: 20.0 (relative)
field in the high-k oxide: 1.56 MV/cm
input rough breakdown field: 5.0 MV/cm
input electronic permittivity: 4.0 (relative)
edge value with oxide, slabs: 3.431 eV
edge value with oxide, formula: 3.442 eV
gate charge shift with oxide, slabs: 7.0 meV
gate charge shift with oxide, formula: 7.4 meV
input oxide band step: 2.0 eV
edge value with band step, slabs: 3.393 eV
edge value with band step, formula: 3.391 eV
electrons beyond edge, vacuum: 4.171 nm^-2
electrons beyond edge, oxide: 5.087 nm^-2
electrons beyond edge, band step: 4.810 nm^-2
input temperature: 300 K
thermal shift of pressure/density: 0.0946 meV
input valence: 3 electrons per ion
point-ion lattice part of pressure/density: -8.179 eV
checks complete
```
